# Potential Fluctuations from Randomly Placed Normal Dipoles in a Gate Stack

## 1. The situation

A thin layer of dipoles at the HfO₂/SiO₂ interface of a transistor shifts the potential of the silicon below it, and this shift can be used to set the threshold voltage. A smooth dipole layer would shift every point of the channel equally. A real layer consists of separate dipoles at irregular positions, so some points of the channel lie under more dipoles than others. How large is the resulting variation, and how does it depend on the density of dipoles and on their distance?

The first model is deliberately simple. Identical point dipoles of moment \(p\) lie in a plane, all pointing along its normal. Their positions are independent and uniformly distributed, with mean areal density \(N\). The surrounding medium is infinite, linear and uniform, with absolute permittivity \(\varepsilon\). We observe the potential \(\phi\) at distance \(z>0\) from the plane, on the side to which the dipoles point. The moment \(p\) is the effective moment in place, held fixed; changes of moment caused by neighbouring dipoles are left out.

The total potential has a mean that does not depend on \(z\). The law proportional to \(\sqrt N/z\) belongs to the root-mean-square (rms) deviation from that mean.

## 2. One dipole

Represent a dipole by charges \(\pm p/\ell\) at heights \(\pm\ell/2\). At lateral distance \(r\) its potential is

\[
v=\frac{p}{4\pi\varepsilon\ell}\left[\frac1{\sqrt{r^2+(z-\ell/2)^2}}-\frac1{\sqrt{r^2+(z+\ell/2)^2}}\right].
\]

As \(\ell\to0\) at fixed \(p\), the bracket divided by \(\ell\) becomes minus the derivative of \((r^2+z^2)^{-1/2}\) with respect to \(z\). Hence

\[
v(r)=\frac{Bz}{(r^2+z^2)^{3/2}},\qquad B=\frac{p}{4\pi\varepsilon}. \tag{1}
\]

On the other side of the plane \(z\) is negative and the potential changes sign.

## 3. Statistics of the sum

Take first a disc of radius \(R\) and area \(A\), centred below the observation point. The number \(M\) of dipoles in it has a Poisson distribution with mean \(\mu=NA\). Let \(\langle\cdot\rangle_1\) denote the average over the position of one dipole in the disc. Since the positions are independent, the average of \(e^{t\phi}\) at given \(M\) is \(\langle e^{tv}\rangle_1^M\), and

\[
\langle e^{t\phi}\rangle=\sum_{M=0}^\infty e^{-\mu}\frac{\mu^M}{M!}\langle e^{tv}\rangle_1^M
=\exp\left[\mu\left(\langle e^{tv}\rangle_1-1\right)\right].
\]

Because \(\langle f\rangle_1=A^{-1}\int f\,d^2r\), the logarithm is

\[
\ln\langle e^{t\phi}\rangle=N\int(e^{tv}-1)\,d^2r
=\sum_{n=1}^{\infty}\frac{t^n}{n!}\,N\int v^n\,d^2r. \tag{2}
\]

The coefficients of \(t^n/n!\) are the cumulants \(\kappa_n\): the first is the mean, the second the variance, and the third the mean cube of the deviation. Thus \(\kappa_n=N\int v^n d^2r\).

**Mean.** From (1),

\[
\langle\phi\rangle_R=NB\int_0^R\frac{2\pi rz\,dr}{(r^2+z^2)^{3/2}}
=2\pi NB\left[1-\frac{z}{\sqrt{R^2+z^2}}\right].
\]

With \(2\pi B=p/2\varepsilon\), the limit \(R\to\infty\) gives

\[
\langle\phi\rangle=\frac{Np}{2\varepsilon},\qquad
\Delta V=\frac{Np}{\varepsilon}, \tag{3}
\]

where \(\Delta V\) is the step between the two sides, whose means are opposite.

**Variance.** Put \(s=r^2+z^2\), so that \(2r\,dr=ds\):

\[
\sigma^2=NB^2z^2\int_0^\infty\frac{2\pi r\,dr}{(r^2+z^2)^3}
=\pi NB^2z^2\int_{z^2}^\infty\frac{ds}{s^3}
=\frac{\pi NB^2}{2z^2}. \tag{4}
\]

Since \(B^2=p^2/(16\pi^2\varepsilon^2)\), this is \(\sigma^2=Np^2/(32\pi\varepsilon^2z^2)\), and

\[
\boxed{\sigma=\frac{p\sqrt N}{\sqrt{32\pi}\,\varepsilon z}} \tag{5}
\]

The scaling follows from counting. Dipoles within a lateral distance of order \(z\) dominate. Their number is of order \(Nz^2\), with a fluctuation of order \(\sqrt N\,z\), and each contributes a potential of order \(p/(\varepsilon z^2)\). The product is of order \(p\sqrt N/(\varepsilon z)\).

The Poisson variation of the total number is not essential. If \(M\) is fixed, the variance is \(M(\langle v^2\rangle_1-\langle v\rangle_1^2)\). With \(M=NA\), the subtracted term is \(M\langle v\rangle_1^2=(N/A)\left(\int v\,d^2r\right)^2\). The integral is finite, so the term vanishes as \(1/A\).

Eliminating \(p\) between (3) and (5) gives

\[
\sigma=\frac{\Delta V}{\sqrt{32\pi N}\,z}. \tag{6}
\]

Two comparisons must therefore be kept apart. At fixed moment, more dipoles give a larger fluctuation. At fixed step, more and weaker dipoles give a smaller one.

**Shape of the distribution.** The third cumulant follows with the same substitution:

\[
\kappa_3=\pi NB^3z^3\int_{z^2}^\infty s^{-9/2}ds=\frac{2\pi NB^3}{7z^4}.
\]

Dividing by \(\sigma^3\) from (4) gives the skewness

\[
\gamma=\frac{\kappa_3}{\sigma^3}=\frac{2\pi/7}{(\pi/2)^{3/2}\sqrt N\,z}. \tag{7}
\]

It is small when \(Nz^2\gg1\), where many dipoles contribute. At shorter distance a dipole almost directly below the observer produces a rare, large potential. Equation (5) still holds for point dipoles, but \(\sigma\) then no longer describes a typical deviation of a nearly Gaussian variable.

## 4. Lateral correlations and a second derivation

Consider a Fourier component with in-plane wave vector \(\mathbf q\), \(q=|\mathbf q|\). For a unit point charge, the transformed Poisson equation is \(\varepsilon(\partial_z^2-q^2)g_q=-\delta(z)\). Its decaying solution is \(g_q=e^{-q|z|}/(2\varepsilon q)\), the factor being fixed by the jump \(-1/\varepsilon\) in slope. A dipole gives \(-p\,\partial_zg_q\), so for \(z>0\)

\[
v_q=\frac{p}{2\varepsilon}e^{-qz}. \tag{8}
\]

Independent positions form white noise in the plane. Distance filters out its components with \(q\) well above \(1/z\). The covariance of the potentials at two points separated laterally by \(\rho\) is

\[
C(\rho)=N\int\frac{d^2q}{(2\pi)^2}|v_q|^2e^{i\mathbf q\cdot\boldsymbol\rho}
=\frac{Np^2}{8\pi\varepsilon^2}\int_0^\infty q e^{-2qz}J_0(q\rho)\,dq. \tag{9}
\]

Here \(J_0\) is the angular average of the exponential. To do the integral, start from \(\int_0^\infty e^{-aq}J_0(q\rho)dq=(a^2+\rho^2)^{-1/2}\), which follows by integrating over \(q\) before averaging over angle. Minus its derivative with respect to \(a\), at \(a=2z\), gives

\[
C(\rho)=\frac{Np^2}{4\pi\varepsilon^2}\frac{z}{(4z^2+\rho^2)^{3/2}}. \tag{10}
\]

At \(\rho=0\) this is \(Np^2/(32\pi\varepsilon^2z^2)\), in agreement with (5). The potential landscape has a lateral scale \(2z\): it becomes both weaker and smoother as the observer moves away.

The weight \(qe^{-2qz}\) also gives the mean square wave number

\[
\overline{q^2}=\frac{\int_0^\infty q^3e^{-2qz}dq}{\int_0^\infty qe^{-2qz}dq}
=\frac{6/(16z^4)}{1/(4z^2)}=\frac{3}{2z^2}. \tag{11}
\]

The normal field is \(-\partial_z\phi\), which multiplies each component by \(q\). Its rms deviation is therefore \(\sqrt{3/2}\,\sigma/z\).

## 5. When the positions or dipoles differ from the model

**Correlated positions.** Let \(S(q)\) be the structure factor, equal to one for independent positions. It multiplies the integrand of (9):

\[
\sigma^2=\frac{Np^2}{8\pi\varepsilon^2}\int_0^\infty qS(q)e^{-2qz}\,dq. \tag{12}
\]

If \(S\) tends to a constant \(S_0>0\) at small \(q\), the \(1/z\) law survives at large distance with an extra factor \(\sqrt{S_0}\). If repulsion suppresses long-wave density fluctuations so that \(S\propto q^2\), the integral varies as \(1/z^4\), and \(\sigma\) falls as \(1/z^2\). The prefactor in (5) thus relies on uncorrelated placement, and the \(1/z\) law at large distance relies on density fluctuations that persist at long wavelengths.

A milder case is a lattice whose sites are occupied independently with probability \(f\). Each site contributes \(f(1-f)v^2\) to the variance. When \(z\) exceeds the site spacing sufficiently for the site sum to be replaced by an integral, the result is \(1-f\) times (5) squared.

**Tilt.** Let each dipole make an angle \(\theta\) with the normal, with random azimuth. The lateral component of the moment gives a potential proportional to \(r\cos\alpha\), where \(\alpha\) is the angle between this component and the lateral direction from the dipole to the observer. The cross term with the normal component averages to zero. The lateral contribution contains

\[
\int\frac{r^2}{2}\frac{d^2r}{(r^2+z^2)^3}
=\frac{\pi}{2}\int_{z^2}^{\infty}\frac{s-z^2}{s^3}ds=\frac{\pi}{4z^2},
\]

half the value \(\pi/(2z^2)\) for the normal component. The variance is multiplied by \(\cos^2\theta+\tfrac12\sin^2\theta\), while the mean is multiplied by \(\cos\theta\).

**Finite length.** A charge pair of length \(\ell\) replaces (8) by

\[
v_q=\frac{p}{2\varepsilon}e^{-qz}\,\frac{\sinh(q\ell/2)}{q\ell/2}.
\]

The square of the last factor is \(1+q^2\ell^2/12\) to leading order. With (11), the variance is multiplied by \(1+\ell^2/(8z^2)\). The correction is small for \(\ell\ll z\). The point-dipole result fails as \(z\) approaches \(\ell/2\), where the observer reaches the plane of the nearer charges and the variance diverges.

## 6. Average over a gate

A device responds to more than one point. As a simple measure, average \(\phi\) over a square of side \(L\). Pairs of points with separation \((x,y)\) have an overlap weight \((L-|x|)(L-|y|)\), so

\[
\sigma_L^2=\frac1{L^2}\int_{-L}^{L}\!\int_{-L}^{L}
\left(1-\frac{|x|}{L}\right)\left(1-\frac{|y|}{L}\right)C\,dx\,dy. \tag{13}
\]

For \(L\gg z\) the weights approach one where \(C\) is large. The integral of \(C\) over the plane is its \(q=0\) component, \(N(p/2\varepsilon)^2\), hence

\[
\sigma_L\to\frac{p}{2\varepsilon}\frac{\sqrt N}{L}. \tag{14}
\]

This limit no longer depends on \(z\). It is approached slowly: \(C\) falls as \(\rho^{-3}\), so the first correction from the weights contains \(\int\rho^{-1}d\rho\) and is of relative order \((z/L)\ln(L/z)\).

## 7. Numbers for a gate stack

Take \(N=0.50\ \mathrm{nm^{-2}}\), \(p=0.10\,e\,\mathrm{nm}\), relative permittivity \(3.9\), and \(z=1.0\) nm, the thickness of a thin SiO₂ interlayer. With \(e/\varepsilon_0=18.095\) V nm, (3) gives

\[
\Delta V=\frac{18.095\times0.50\times0.10}{3.9}\ \mathrm V=232\ \mathrm{mV},
\]

and a mean of 116 mV on each side in magnitude. Equation (5) gives

\[
\sigma=\frac{18.095\times0.10\times\sqrt{0.50}}{10.027\times3.9\times1.0}\ \mathrm V
=32.7\ \mathrm{mV}.
\]

The deviation is 28% of the mean. It also exceeds the thermal voltage at 300 K, 25.9 mV. The carrier density does not follow the potential point by point, however: the thermal wavelength for a mass \(0.19\,m_e\) is about 10 nm, much longer than the lateral scale \(2z=2\) nm, so the relative density variation is smaller than \(e\sigma/k_BT\), though not negligible.

Random placement in a disc of radius 25 nm, repeated 12,000 times, gave \(\sigma=32.5\) mV. Doubling the distance gave 16.3 mV, and reducing the density to a quarter at fixed moment gave 16.5 mV; (5) predicts 16.4 mV in both cases. The sampled mean was 111.2 mV, against 111.4 mV from the finite-disc formula. The skewness is 0.64 from (7) and 0.60 from the sample, so the distribution is visibly asymmetric. At a separation of 1.5 nm the correlation is 0.51 from (10), and 0.53 in the sample.

The rms deviation of the normal field at \(z=1.0\) nm is 0.40 MV/cm. Since \(\sigma/z\) varies as \(1/z^2\), the field is much stronger in the oxide closer to the dipoles, so this value cannot be used to judge the risk of breakdown there. In the uniform medium, averaging over a square of side 20 nm reduces the potential fluctuation to 6.7 mV. A metal gate above the dipoles and the response of the channel, both absent here, change this value. The grounded gate of Section 8 puts the full step, not half of it, on the silicon side at long wavelength, which doubles the limit (14); without channel response the 20 nm average in that stack is about 10 mV. The wide-gate limit (14) gives 8.2 mV, which shows how slowly that limit is reached.

## 8. The layered stack and channel screening

The uniform medium can now be replaced by silicon at \(y<0\), SiO₂ at \(0<y<z\), and HfO₂ of thickness \(h\) above it, ending at a grounded metal gate. Their permittivities are \(\varepsilon_s\), \(\varepsilon_1\) and \(\varepsilon_2\). The dipoles lie at \(y=z\), pointing toward the gate. The silicon surface is now on their negative side, which does not affect the variance.

Let \(a\) be the surface potential per unit dipole-density amplitude at wave number \(q\). In silicon it decays as \(ae^{qy}\). Treat the channel as a sheet at \(y=0\), whose electron density changes by \(\chi\phi\). Its charge is \(-e\chi\phi\), so Gauss's law gives

\[
\varepsilon_1\phi'(0^+)=qSa,\qquad S=\varepsilon_s+\frac{e\chi}{q}.
\]

The solution in the oxide is therefore

\[
\phi(y)=a\left[\cosh qy+\frac{S}{\varepsilon_1}\sinh qy\right]. \tag{15}
\]

In HfO₂ the potential is proportional to \(\sinh q(z+h-y)\), which vanishes at the gate. Hence \(\varepsilon_2\phi'(z^+)=-qH\phi(z^+)\), with \(H=\varepsilon_2\coth qh\). Continuity of normal displacement gives

\[
\phi(z^+)=-\frac{a}{H}\left(\varepsilon_1\sinh qz+S\cosh qz\right).
\]

The dipoles make the potential jump by \(\phi(z^+)-\phi(z^-)=p/\varepsilon_d\), where \(\varepsilon_d\) is the permittivity of the material containing them. Inserting (15) for \(\phi(z^-)\) yields

\[
|a|=\frac{p/\varepsilon_d}{\dfrac{\varepsilon_1\sinh qz+S\cosh qz}{H}+\cosh qz+\dfrac{S}{\varepsilon_1}\sinh qz}, \tag{16}
\]

\[
\sigma^2=\frac{N}{2\pi}\int_0^\infty q|a|^2dq. \tag{17}
\]

If all permittivities are equal, the gate is remote and \(\chi=0\), the denominator is \(2e^{qz}\), and (8) returns.

With relative permittivities 20 for HfO₂ and 11.7 for silicon, but no gate or channel response, \(\sigma\) is 30.2 mV. A gate 2.0 nm above the dipoles raises it to 32.3 mV. At small \(q\) the gate makes \(H\) large and the denominator of (16) tends to one, so the full step appears at the silicon instead of being shared between the two sides. The closeness to the uniform value of 32.7 mV results from partly cancelling changes for these parameters.

In strong inversion, channel screening can be much larger. For one silicon subband with mass \(0.19\,m_e\) and twofold valley degeneracy, the density of states is \(g=1.59\times10^{14}\ \mathrm{cm^{-2}\,eV^{-1}}\). With \(n=5.0\times10^{12}\ \mathrm{cm^{-2}}\) at 300 K, the Fermi distribution gives, with energies in eV,

\[
\chi=g\left(1-e^{-n/(gk_BT)}\right)=1.12\times10^{14}\ \mathrm{cm^{-2}\,V^{-1}}.
\]

The rms potential then falls to about 13 mV, some 40% of its value without channel response. This is a rough estimate. It uses a linear, long-wave response at every \(q\) and puts all carriers at the surface. Electrons respond less to short-wave potentials, and real carriers lie on average 1 to 2.5 nm below the surface. Both reduce the screening at the surface strongly: the wave-number dependence of the response alone raises the value to about 17 mV, and with the carriers spread over their depth it is nearer 26 mV. At 300 K a sizeable part of the electrons also occupies higher subbands, which the one-subband \(\chi\) omits. Near threshold the density is far lower: at \(n=10^{11}\ \mathrm{cm^{-2}}\), \(\chi\approx n/k_BT\) is some thirty times smaller and (16) gives about 30 mV, so screening is then a minor effect. Depth also weakens the unscreened potential: in the uniform model, an observer 1 nm deeper sees 16.4 mV.

These parameters are rough values for a dipole-engineered HfO₂/SiO₂ stack, where shifts of a few tenths of a volt are a realistic scale. Such a shift fixes the product of density and moment divided by permittivity, not the density and moment separately; by (6), this leaves \(\sigma\) uncertain even when the step is known. The location of the dipoles matters too. With the same moment placed on the HfO₂ side, the unscreened \(\sigma\) is 6.3 mV instead of 32.3 mV, because \(\varepsilon_d\) is larger. The mean step falls by the same factor, so their ratio is unchanged.

Independent occupation of sites spaced by 0.35 nm, with \(f=0.061\), multiplies \(\sigma\) by 0.97. In the uniform medium, a tilt of 30° multiplies it by 0.94, and a dipole length of 0.2 nm by 1.003. These two factors do not carry over to the layered stack. There the lateral part of a moment in SiO₂ contributes very little, and the tilt factor is about 0.87. A charge pair 0.2 nm long gives about 1.02 if it lies wholly in SiO₂, but about 0.60 if it is centred on the interface, with half its length in HfO₂. At fixed moment and with the dipoles in SiO₂, the sheet model of a strongly inverted channel lowers the rms potential at a point by a factor of about 2.5. That factor does not carry over to the surface potential when the carriers lie at their real depth, or to a channel near threshold. The depth of the carriers also matters: an extra 1 nm halves \(\sigma\) in the uniform model, and reduces it by a factor of about 1.7 in the unscreened layered stack. The full numerical output follows this section.

## Table of computed values

```
e/eps0 = 18.095 V nm
dipole density N = 0.50 nm^-2 = 5.0e+13 cm^-2
dipole moment p = 0.10 e nm = 4.80 debye
relative permittivity = 3.9; distance z = 1.0 nm
potential step = 232.0 mV
mean potential on one side = 116.0 mV
sqrt(32 pi) = 10.027
rms deviation sigma, formula = 32.72 mV
sigma, sum over positions = 32.72 mV
sigma / mean = 0.282
sampling disc radius = 25 nm; samples = 12000
sampled mean = 111.2 mV; disc formula = 111.4 mV
sampled sigma at z = 32.47 mV
sampled sigma at 2z = 16.32 mV
formula sigma at 2z = 16.36 mV
sampled sigma at N/4 = 16.45 mV
formula sigma at N/4 = 16.36 mV
skewness: formula = 0.645; sampled = 0.598
correlation at 1.5 nm: formula = 0.512
correlation at 1.5 nm: sampled = 0.529
rms normal field deviation = 0.401 MV/cm
gate side = 20 nm
rms of gate-averaged potential = 6.72 mV
wide-gate limit formula = 8.20 mV
Neglected effects:
permittivities: HfO2 20.0, Si 11.7
sigma with permittivity mismatch = 30.24 mV
sigma with mismatch and gate at 2.0 nm = 32.34 mV
same, dipoles on the HfO2 side = 6.31 mV
temperature = 300 K; thermal voltage = 25.85 mV
channel density = 5.0e+12 cm^-2; mass = 0.19 m_e
subband density of states = 1.59e+14 cm^-2 eV^-1
channel response dn/dV = 1.12e+14 cm^-2 V^-1
sigma with mismatch, gate, screening = 12.86 mV
site spacing = 0.35 nm; occupation = 0.0612
site-exclusion factor on sigma = 0.9689
tilt = 30 deg; factor on sigma = 0.9354
dipole length = 0.2 nm; factor on sigma = 1.0025
```
